# Comparing Heat Conduction in Atomic Sheets When Thickness Conventions Differ: a program that tests the result

```python
# RESULT UNDER TEST
# Steady in-plane heat flow through an atomic sheet fixes the sheet conductance
#   K = Q L / (w dT)      [W/K],
# which contains no thickness. A conductivity kappa = K / d depends on the
# chosen thickness d, so kappa can rank two sheets in the wrong order.
# Symbols: Q heat flow, L length, w width, dT temperature difference,
# g conductance per area to a support, c_s heat capacity per area,
# D diffusivity. All internal quantities are in SI units.
# Material inputs are round, rough values in the regime of monolayer MoS2,
# except g_layer, which is far above a realistic conductance between layers.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve

nm, um, nW = 1e-9, 1e-6, 1e-9


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- numerical solvers built from heat balance on small cells ----------
def solve_chain(K, dx, loss, bath, t_left=None, t_right=None):
    """Temperatures of a 1D sheet; an end given as None is insulated."""
    n = len(loss)
    link = K / dx
    diag = loss * dx + 2 * link
    diag[0] -= link
    diag[-1] -= link
    rhs = loss * dx * bath
    if t_left is not None:
        diag[0] += 2 * link
        rhs[0] += 2 * link * t_left
    if t_right is not None:
        diag[-1] += 2 * link
        rhs[-1] += 2 * link * t_right
    band = np.zeros((3, n))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    return solve_banded((1, 1), band, rhs)


def box_conductance(K, height, length=5 * nm, nx=25, dz=0.04 * nm):
    """Solve conduction in a box holding a sheet with smooth kappa(z)."""
    nz = int(round(height / dz))
    dx = length / nx
    z = (np.arange(nz) + 0.5) * dz - height / 2
    spread = 0.08 * nm
    kap = K / (np.sqrt(2 * np.pi) * spread) * np.exp(-z**2 / (2 * spread**2))
    kap = kap + 1e-6 * kap.max()      # tiny floor keeps empty cells solvable
    A = lil_matrix((nx * nz, nx * nz))
    b = np.zeros(nx * nz)
    for j in range(nz):
        gx = kap[j] * dz / dx
        for i in range(nx):
            p = j * nx + i
            if i + 1 < nx:
                A[p, p] += gx
                A[p + 1, p + 1] += gx
                A[p, p + 1] -= gx
                A[p + 1, p] -= gx
            if j + 1 < nz:
                gz = 2 * kap[j] * kap[j + 1] / (kap[j] + kap[j + 1]) * dx / dz
                q = p + nx
                A[p, p] += gz
                A[q, q] += gz
                A[p, q] -= gz
                A[q, p] -= gz
        A[j * nx, j * nx] += 2 * gx           # hot end face at 1 K
        b[j * nx] += 2 * gx
        last = j * nx + nx - 1
        A[last, last] += 2 * gx               # cold end face at 0 K
    T = spsolve(A.tocsr(), b)
    flow = sum(2 * kap[j] * dz / dx * (1 - T[j * nx]) for j in range(nz))
    return flow * length


def stack_conductance(K_layers, coupling, length, contacted, n=300):
    """Effective sheet conductance of coupled layers, some held at the ends."""
    N = len(K_layers)
    dx = length / n
    A = np.zeros((N * n, N * n))
    b = np.zeros(N * n)

    def join(p, q, c):
        A[p, p] += c
        A[q, q] += c
        A[p, q] -= c
        A[q, p] -= c

    for s in range(N):
        for i in range(n):
            if i + 1 < n:
                join(s * n + i, s * n + i + 1, K_layers[s] / dx)
            if s + 1 < N:
                join(s * n + i, (s + 1) * n + i, coupling * dx)
        if contacted[s]:
            end = 2 * K_layers[s] / dx
            A[s * n, s * n] += end
            b[s * n] += end
            A[s * n + n - 1, s * n + n - 1] += end
    T = np.linalg.solve(A, b)
    flow = sum(2 * K_layers[s] / dx * (1 - T[s * n])
               for s in range(N) if contacted[s])
    return flow * length


# ---------- worked example: two bridges, two thickness conventions ----------
L, w, dT, T0 = 5 * um, 2 * um, 10.0, 300.0
Q_A, Q_B = 160 * nW, 112 * nW
spacing, s_planes = 0.62 * nm, 0.31 * nm
K_A, K_B = (Q * L / (w * dT) for Q in (Q_A, Q_B))
kap_A, kap_B = K_A / spacing, K_B / s_planes
assert K_A > K_B and kap_A < kap_B            # the order is reversed
assert 1 < K_A / K_B < spacing / s_planes
show("Bridge length L", L / um, "um")
show("Bridge width w", w / um, "um")
show("Temperature difference", dT, "K")
show("Mean temperature", T0, "K")
show("Heat flow, sample A", Q_A / nW, "nW")
show("Heat flow, sample B", Q_B / nW, "nW")
show("Sheet conductance K, A", K_A / nW, "nW/K")
show("Sheet conductance K, B", K_B / nW, "nW/K")
show("Thickness used for A (interlayer spacing)", spacing / nm, "nm")
show("Thickness used for B (S-S plane distance)", s_planes / nm, "nm")
show("Reported conductivity, A", kap_A, "W/(m K)")
show("Reported conductivity, B", kap_B, "W/(m K)")
show("Conductivity of B with the thickness of A", K_B / spacing, "W/(m K)")
show("Ratio K_A/K_B", K_A / K_B, "(no unit)")
show("Ratio kappa_A/kappa_B as reported", kap_A / kap_B, "(no unit)")

K_gr, c_gr = 800 * nW, 0.34 * nm
show("Graphene-like sheet conductance", K_gr / nW, "nW/K")
show("Graphene-like interlayer spacing", c_gr / nm, "nm")
show("Graphene-like conductivity", K_gr / c_gr, "W/(m K)")
show("Graphene-like to A, ratio of K", K_gr / K_A, "(no unit)")
show("Graphene-like to A, ratio of kappa", K_gr / c_gr / kap_A, "(no unit)")

# ---------- empty space in the box changes kappa, not K ----------
for height in (0.8 * nm, 1.6 * nm, 2.4 * nm):
    K_box = box_conductance(K_A, height)
    assert close(K_box, K_A, 1e-4)
    print(f"Box height {height/nm:.1f} nm: mean kappa {K_box/height:.2f} "
          f"W/(m K), K {K_box/nW:.2f} nW/K")

# ---------- stacks of layers ----------
g_layer = 5e9
unequal = [K_A, K_B, 0.3 * K_A]
assert close(stack_conductance(unequal, g_layer, 10 * nm, [1, 1, 1]),
             sum(unequal), 1e-6)


def top_contact_ratio(length):
    half = length / 2 * np.sqrt(2 * g_layer / K_A)
    return 2 / (1 + np.tanh(half) / half)


for test_length in (2 * nm, 10 * nm, 40 * nm):
    numeric = stack_conductance([K_A, K_A], g_layer, test_length, [1, 0])
    assert close(numeric / K_A, top_contact_ratio(test_length), 1e-3)
show("Interlayer conductance (illustrative, unrealistically high)", g_layer / 1e9, "GW/(m2 K)")
show("Two layers, top contacted, K_eff/K at 10 nm",
     top_contact_ratio(10 * nm), "(no unit)")
show("Two layers, top contacted, K_eff/K at L",
     top_contact_ratio(L), "(no unit)", 5)
for N in (1, 2, 10):
    mixed = N * K_A / ((N - 1) * spacing + s_planes)
    print(f"N = {N} layers: kappa {N*K_A/(N*spacing):.1f} (thickness N c), "
          f"{mixed:.1f} ((N-1)c + d1) W/(m K)")

# ---------- transient measurement ----------
cell_area = np.sqrt(3) / 2 * (0.316 * nm)**2
areal_mass = 0.160 / const.N_A / cell_area
c_s = areal_mass * 400.0
D = K_A / c_s
n = 400
dx = L / n
diag = np.full(n, 2.0)
diag[[0, -1]] = 3.0
slowest = eigh_tridiagonal(diag * K_A / dx / (c_s * dx),
                           -np.ones(n - 1) * K_A / dx / (c_s * dx),
                           eigvals_only=True, select='i',
                           select_range=(0, 0))[0]
assert close(slowest, np.pi**2 * D / L**2, 1e-4)
C_vol = c_s / spacing
show("Heat capacity per area", c_s * 1e3, "mJ/(m2 K)")
show("Volumetric heat capacity with interlayer spacing", C_vol / 1e6,
     "MJ/(m3 K)")
show("Diffusivity, A", D * 1e4, "cm2/s")
show("Slowest decay time, A", 1e9 / slowest, "ns")
show("Wrong K: bulk heat capacity paired with 0.31 nm",
     D * C_vol * s_planes / nW, "nW/K")

# ---------- contacts ----------
g_pad, support = 2e7, 1 * um
L_H = np.sqrt(K_A / g_pad)
extra = 2 * L_H / np.tanh(support / L_H)


def resistance_times_width(free_length, dx=2.5 * nm):
    ns, nf = int(round(support / dx)), int(round(free_length / dx))
    loss = np.r_[np.full(ns, g_pad), np.zeros(nf), np.full(ns, g_pad)]
    bath = np.r_[np.ones(ns), np.zeros(nf + ns)]
    T = solve_chain(K_A, dx, loss, bath)
    mid = ns + nf // 2
    return dx / (K_A * (T[mid] - T[mid + 1]))


R_short, R_long = resistance_times_width(3 * um), resistance_times_width(L)
assert close(R_long * K_A - L, extra, 1e-3)
K_slope = (L - 3 * um) / (R_long - R_short)
assert close(K_slope, K_A, 1e-5)
show("Sheet-to-pad conductance (rough)", g_pad / 1e6, "MW/(m2 K)")
show("Contact decay length L_H", L_H / nm, "nm")
show("Extra length from both contacts", extra / nm, "nm")
show("K from one bridge, contacts ignored", L / R_long / nW, "nW/K")
show("K from 3 um and 5 um bridges", K_slope / nW, "nW/K")

# ---------- heat loss from the faces ----------
cells = 4000
strong = 4 * K_A / L**2                       # strong loss, so a fault shows
T = solve_chain(K_A, L / cells, np.full(cells, strong), np.zeros(cells), 1., 0.)
hot = 2 * cells * (1 - T[0])
cold = 2 * cells * T[-1]
assert close(hot, 2 / np.tanh(2), 1e-3) and close(cold, 2 / np.sinh(2), 1e-3)


def hot_end_error(h_total):
    mu = L * np.sqrt(h_total / K_A)
    return mu / np.tanh(mu) - 1


h_rad = 2 * 4 * const.sigma * T0**3
pressure = 1e-5 * const.torr
m_air = 29 * const.atomic_mass
h_gas = 2 * 3 * pressure * np.sqrt(const.k / (2 * np.pi * m_air * T0))
show("Blackbody radiation, both faces", h_rad, "W/(m2 K)")
show("Hot-end error from blackbody radiation", 100 * hot_end_error(h_rad), "%", 2)
show("Hot-end error from air at 1e-5 Torr", 100 * hot_end_error(h_gas), "%", 2)

# ---------- ballistic correction, temperature dependence, electrons ----------
speed = 2000.0                                # rough zone-averaged group speed
c_ac = 3 * const.k / cell_area                # three classical acoustic branches
forward = quad(np.cos, -np.pi / 2, np.pi / 2)[0] / (2 * np.pi)
along = quad(lambda a: np.cos(a)**2, 0, 2 * np.pi)[0] / (2 * np.pi)
G_bal = c_ac * speed * forward
mfp = K_A / (c_ac * speed * along)
assert close(K_A / G_bal, np.pi * mfp / 2, 1e-9)
show("Phonon group speed (rough)", speed, "m/s")
show("Mean free path estimate", mfp / nm, "nm", 2)
show("Ballistic lowering of K at L (estimate)",
     100 * (1 - 1 / (1 + K_A / (G_bal * L))), "%", 2)

T_hot, T_cold = T0 + dT / 2, T0 - dT / 2
mean_K = quad(lambda t: K_A * T0 / t, T_cold, T_hot)[0] / dT
assert close(mean_K / K_A - 1, (dT / T0)**2 / 12, 1e-2)
show("Error from K ~ 1/T across the bridge", 100 * (mean_K / K_A - 1), "%", 2)

n_el, mobility = 1e12 * 1e4, 50 * 1e-4        # 1e12 per cm2, 50 cm2/(V s)
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
K_el = lorenz * T0 * n_el * const.e * mobility
show("Electron density (rough)", n_el / 1e4, "per cm2")
show("Electron mobility (rough)", mobility * 1e4, "cm2/(V s)")
show("Electronic share of K (overestimate, degenerate Lorenz number)", 100 * K_el / K_A, "%", 2)

print("checks complete")
```

It prints:

```
Bridge length L: 5 um
Bridge width w: 2 um
Temperature difference: 10 K
Mean temperature: 300 K
Heat flow, sample A: 160 nW
Heat flow, sample B: 112 nW
Sheet conductance K, A: 40 nW/K
Sheet conductance K, B: 28 nW/K
Thickness used for A (interlayer spacing): 0.62 nm
Thickness used for B (S-S plane distance): 0.31 nm
Reported conductivity, A: 64.52 W/(m K)
Reported conductivity, B: 90.32 W/(m K)
Conductivity of B with the thickness of A: 45.16 W/(m K)
Ratio K_A/K_B: 1.429 (no unit)
Ratio kappa_A/kappa_B as reported: 0.7143 (no unit)
Graphene-like sheet conductance: 800 nW/K
Graphene-like interlayer spacing: 0.34 nm
Graphene-like conductivity: 2353 W/(m K)
Graphene-like to A, ratio of K: 20 (no unit)
Graphene-like to A, ratio of kappa: 36.47 (no unit)
Box height 0.8 nm: mean kappa 50.00 W/(m K), K 40.00 nW/K
Box height 1.6 nm: mean kappa 25.00 W/(m K), K 40.00 nW/K
Box height 2.4 nm: mean kappa 16.67 W/(m K), K 40.00 nW/K
Interlayer conductance (illustrative, unrealistically high): 5 GW/(m2 K)
Two layers, top contacted, K_eff/K at 10 nm: 1.434 (no unit)
Two layers, top contacted, K_eff/K at L: 1.9984 (no unit)
N = 1 layers: kappa 64.5 (thickness N c), 129.0 ((N-1)c + d1) W/(m K)
N = 2 layers: kappa 64.5 (thickness N c), 86.0 ((N-1)c + d1) W/(m K)
N = 10 layers: kappa 64.5 (thickness N c), 67.9 ((N-1)c + d1) W/(m K)
Heat capacity per area: 1.229 mJ/(m2 K)
Volumetric heat capacity with interlayer spacing: 1.982 MJ/(m3 K)
Diffusivity, A: 0.3255 cm2/s
Slowest decay time, A: 77.82 ns
Wrong K: bulk heat capacity paired with 0.31 nm: 20 nW/K
Sheet-to-pad conductance (rough): 20 MW/(m2 K)
Contact decay length L_H: 44.72 nm
Extra length from both contacts: 89.44 nm
K from one bridge, contacts ignored: 39.3 nW/K
K from 3 um and 5 um bridges: 40 nW/K
Blackbody radiation, both faces: 12.25 W/(m2 K)
Hot-end error from blackbody radiation: 0.26 %
Hot-end error from air at 1e-5 Torr: 6.5e-05 %
Phonon group speed (rough): 2000 m/s
Mean free path estimate: 84 nm
Ballistic lowering of K at L (estimate): 2.6 %
Error from K ~ 1/T across the bridge: 0.0093 %
Electron density (rough): 1e+12 per cm2
Electron mobility (rough): 50 cm2/(V s)
Electronic share of K (overestimate, degenerate Lorenz number): 0.15 %
checks complete
```
